**Pinch-off of a low-barrier patch in a depletion field**

A disc of radius R, with a barrier lower by Δ than its surroundings, is pinched off at its centre at leading order when R < R_c = Δ/F. Here F = 2V/W is the interface energy slope, V the depletion band bending and W the depletion width. The program asserts that the axial potential and interface slope agree with a Bessel-integral solution of the disc problem. It also compares the pass height, its small-patch limit and the curvature corrections with numerical maximization and root finding. A self-consistent Poisson–Boltzmann solution must reproduce the pass height with donor curvature included within 2 meV at 0.3R_c and 0.6R_c, and show no pass at 1.3R_c. For the model parameters used, the output gives R_c = 51.5 nm and a leading-order radius of 33.1 nm for a rise of kT at 300 K. Image force, tunnelling, discrete donors and neighbouring patches are not included in the pass heights.

## Numerical check

```python
"""
Lateral averaging of a low-barrier patch at a metal-semiconductor contact.

Result under test, at leading order in Rc/W: a disc of radius R whose
barrier is lower by delta than its surroundings is pinched off at its centre when R < Rc = delta / F.
F = 2 V / W is the energy slope of the surrounding depletion region at the
interface (V: depletion band bending, W: depletion width). Below Rc,
with donor curvature neglected, the lowest pass lies above the patch barrier by
    delta * (1 - (R/Rc)**(2/3))**(3/2).
Energies are in eV and lengths in nm. z is depth, rho is lateral distance.
kappa = e^2 N / eps is the band curvature due to the ionized donors.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, kron
from scipy.sparse.linalg import spsolve
from scipy.special import ellipe, j0, j1

# Model parameters
eps_rel = 12.0
donors_cm3 = 1.0e16
V = 0.5
delta = 0.2
temperature = 300.0

kT = const.k * temperature / const.e
eps = eps_rel * const.epsilon_0 / const.e * 1e-9   # e / (V nm)


def depletion(n_cm3, bending):
    """Return donor curvature, depletion width and interface slope."""
    curvature = n_cm3 * 1e-21 / eps
    width = np.sqrt(2 * bending / curvature)
    return curvature, width, 2 * bending / width


kappa, W, F = depletion(donors_cm3, V)
Rc = delta / F


def rise_formula(x):
    """Pass height above the patch barrier, x = R/Rc < 1."""
    return delta * (1 - x ** (2 / 3)) ** 1.5


def radius_for_rise(rise):
    return Rc * (1 - (rise / delta) ** (2 / 3)) ** 1.5


def numeric_pass(R, curved):
    """Maximize the axial energy; curved=True keeps the donor curvature."""
    def negative(z):
        energy = delta * z / np.hypot(z, R) - F * z
        if curved:
            energy += F * z * z / (2 * W)
        return -energy
    best = minimize_scalar(negative, bounds=(0, Rc), method="bounded",
                           options={"xatol": 1e-8})
    return -best.fun, best.x


def disc_potential(rho, z):
    """Bessel-integral potential for unit disc radius and unit contrast."""
    k = np.linspace(0, 40 / z, 2 * int(4000 / z) + 1)
    return -simpson(j0(k * rho) * j1(k) * np.exp(-k * z), x=k)


def slope_factor(m):
    """Interface slope of the perturbation in units of delta/R."""
    return 2 / np.pi * ellipe(m * m) / (1 - m * m)


# Axial potential against the Bessel integral
for depth in (0.1, 0.5, 2.0):
    closed = -(1 - depth / np.hypot(depth, 1))
    assert abs(disc_potential(0.0, depth) - closed) < 1e-6

# Interface slope by extrapolated differences of the Bessel integral
h = 0.03
for m in (0.0, 0.3, 0.6):
    near = (disc_potential(m, h) + 1) / h
    far = (disc_potential(m, 2 * h) + 1) / (2 * h)
    assert abs((4 * near - far) / 3 / slope_factor(m) - 1) < 1e-3

# Pass height and position against numerical maximization
for x in (0.05, 0.3, 0.7):
    value, place = numeric_pass(x * Rc, False)
    y = x ** (2 / 3)
    assert abs(value - rise_formula(x)) < 1e-7
    assert abs(place - Rc * y * np.sqrt(1 - y)) < 1e-2

# On the plane of the pass the energy is lowest on the axis
x = 0.3
plane = numeric_pass(x * Rc, False)[1] / (x * Rc)
lateral = [disc_potential(r, plane) for r in (0.0, 0.3, 0.6, 1.0, 1.5)]
assert np.all(np.diff(lateral) > 0)

# Small-patch law for the remaining barrier lowering
x = 1e-4
lowering = delta - numeric_pass(x * Rc, False)[0]
assert abs(lowering / (1.5 * delta * x ** (2 / 3)) - 1) < 2e-3

# Radii from the inverse law against root finding on the numerical pass
R_thermal = radius_for_rise(kT)
R_half = radius_for_rise(delta / 2)
for rise, radius in ((kT, R_thermal), (delta / 2, R_half)):
    root = brentq(lambda R: numeric_pass(R, False)[0] - rise,
                  0.01 * Rc, 0.95 * Rc)
    assert abs(root / radius - 1) < 1e-4

# Donor curvature: first-order shift of the pass and its upper bound
shifts = []
for x in np.linspace(0.05, 0.95, 19):
    flat, place = numeric_pass(x * Rc, False)
    shift = numeric_pass(x * Rc, True)[0] - flat
    assert abs(shift - F * place ** 2 / (2 * W)) < 1e-3
    shifts.append(shift)
shift_bound = delta ** 2 / (27 * V)
assert abs(max(shifts) / shift_bound - 1) < 0.25


# Radius at which the interior maximum disappears in the curved background
def largest_slope(R):
    def negative(z):
        return -(delta * R ** 2 / np.hypot(z, R) ** 3 - F + F * z / W)
    return -minimize_scalar(negative, bounds=(0, R / 2), method="bounded",
                            options={"xatol": 1e-8}).fun


vanish_ratio = brentq(largest_slope, 0.9 * Rc, 1.2 * Rc) / Rc
assert abs(vanish_ratio - 1 - Rc ** 2 / (6 * W ** 2)) < 1e-3


# Open core of patches larger than Rc, at leading order in Rc/W.
# "Open" means that the energy falls from the interface inward. It is a
# geometric mark: the rim outside still conducts where its rise is below kT.
def open_core(ratio):
    return brentq(lambda m: slope_factor(m) - ratio, 0, 1 - 1e-9)


R_half_area = Rc * slope_factor(np.sqrt(0.5))
rim_ratio = (1 - open_core(200.0)) * 200.0
assert abs(rim_ratio * np.pi - 1) < 0.03


def poisson_boltzmann(R):
    """Self-consistent band energy with mobile electrons, axisymmetric."""
    n_z = 110
    t = np.linspace(0, 1, 61)[1:]
    r_max = 2.3 * W
    outer = R + (r_max - R) * np.sinh(5 * t) / np.sinh(5)
    edge = np.concatenate((np.linspace(0, R, 41), outer))
    center = (edge[1:] + edge[:-1]) / 2
    area = (edge[1:] ** 2 - edge[:-1] ** 2) / 2
    g = edge[1:-1] / np.diff(center)
    diagonal = np.concatenate((g, [0])) + np.concatenate(([0], g))
    K_r = diags([-g, diagonal, -g], [-1, 0, 1])
    z = 2 * W * np.sinh(4 * np.linspace(0, 1, n_z + 2)) / np.sinh(4)
    step = np.diff(z)
    dz = (step[1:] + step[:-1]) / 2
    off = -1 / step[1:-1]
    K_z = diags([off, 1 / step[:-1] + 1 / step[1:], off], [-1, 0, 1])
    A = (kron(K_r, diags(dz)) + kron(diags(area), K_z)).tocsc()
    volume = np.kron(area, dz)
    # The full band bending exceeds the depletion value by kT
    surface = V + kT - delta * (center < R)
    source = np.zeros((center.size, n_z))
    source[:, 0] = area * surface / step[0]
    source = source.ravel()
    U = np.zeros(source.size)   # a lower solution: Newton rises from it
    for _ in range(80):
        electrons = np.exp(-U / kT)
        residual = source - A @ U - volume * kappa * (1 - electrons)
        J = (A + diags(volume * kappa * electrons / kT)).tocsc()
        change = spsolve(J, residual, permc_spec="MMD_AT_PLUS_A")
        U = U + change
        if np.max(np.abs(change)) < 1e-9:
            break
    else:
        raise AssertionError("Poisson-Boltzmann iteration did not converge")
    U = U.reshape(center.size, n_z)
    far_slope = (surface[-1] - U[-1, 0]) / z[1]
    axis = np.concatenate(([surface[0]], U[0]))
    return axis, far_slope


pb_rises = {}
for x in (0.3, 0.6):
    axis, far_slope = poisson_boltzmann(x * Rc)
    pb_rises[x] = axis.max() - axis[0]
    assert abs(pb_rises[x] - numeric_pass(x * Rc, True)[0]) < 2e-3
    assert abs(far_slope / F - 1) < 0.01
axis, far_slope = poisson_boltzmann(1.3 * Rc)
assert np.argmax(axis) == 0   # no pass in front of a larger patch

# Image-force lowering in the uniform field, omitted from the model
image_drop = np.sqrt(F / (4 * np.pi * eps))
image_depth = np.sqrt(1 / (16 * np.pi * eps * F))
image = minimize_scalar(lambda d: F * d + 1 / (16 * np.pi * eps * d),
                        bounds=(0.1, 50), method="bounded")
assert abs(image.fun / image_drop - 1) < 1e-5
assert abs(image.x / image_depth - 1) < 1e-2

print(f"relative permittivity: {eps_rel:.1f}")
print(f"donor density: {donors_cm3:.1e} cm^-3")
print(f"depletion band bending V: {V:.2f} eV")
print(f"barrier contrast delta: {delta:.2f} eV")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"donor curvature kappa: {kappa:.4e} eV/nm^2")
print(f"depletion width W: {W:.1f} nm")
print(f"interface slope F: {1e3 * F:.3f} meV/nm")
print(f"critical radius Rc: {Rc:.1f} nm")
print(f"Rc/W: {Rc / W:.3f}")
print(f"leading-order radius with half the area geometrically open: {R_half_area:.1f} nm")
print(f"  same, divided by Rc: {R_half_area / Rc:.3f}")
print(f"radius for a rise of kT: {R_thermal:.1f} nm")
print(f"  same, divided by Rc: {R_thermal / Rc:.3f}")
print(f"radius for a rise of delta/2: {R_half:.1f} nm")
print(f"  same, divided by Rc: {R_half / Rc:.3f}")
print(f"leading-order pinched rim width for Rc << R << W, Rc/pi: {Rc / np.pi:.1f} nm")
for ratio in (2.0, 5.0):
    m = open_core(ratio)
    print(f"R/Rc = {ratio:.0f}: leading-order open core radius/R {m:.3f}, "
          f"open area fraction {m * m:.3f}")
for x in (0.1, 0.3, 0.6, 0.9):
    y = x ** (2 / 3)
    print(f"R/Rc = {x:.1f}: R {x * Rc:.1f} nm, "
          f"pass depth {Rc * y * np.sqrt(1 - y):.1f} nm, "
          f"rise {1e3 * rise_formula(x):.1f} meV")
for x, value in pb_rises.items():
    print(f"R/Rc = {x:.1f}: rise with curvature "
          f"{1e3 * numeric_pass(x * Rc, True)[0]:.1f} meV, "
          f"Poisson-Boltzmann {1e3 * value:.1f} meV")
print(f"first-order bound on curvature shift: {1e3 * shift_bound:.2f} meV")
print(f"largest curvature shift found: {1e3 * max(shifts):.2f} meV")
print(f"R/Rc where interior maximum vanishes: {vanish_ratio:.4f}")
print(f"image-force lowering in the uniform field (not at the pass), left out: {1e3 * image_drop:.1f} meV")
print(f"image-force maximum depth: {image_depth:.1f} nm")
for n_cm3, bending in ((1e17, V), (donors_cm3, 4.5)):
    _, width, slope = depletion(n_cm3, bending)
    print(f"N = {n_cm3:.0e} cm^-3, V = {bending:.1f} eV: "
          f"W {width:.1f} nm, Rc {delta / slope:.1f} nm")
print("finished without a failed check")
```

Printed output:

```
relative permittivity: 12.0
donor density: 1.0e+16 cm^-3
depletion band bending V: 0.50 eV
barrier contrast delta: 0.20 eV
temperature: 300 K
thermal energy kT: 0.02585 eV
donor curvature kappa: 1.5079e-05 eV/nm^2
depletion width W: 257.5 nm
interface slope F: 3.883 meV/nm
critical radius Rc: 51.5 nm
Rc/W: 0.200
leading-order radius with half the area geometrically open: 88.6 nm
  same, divided by Rc: 1.720
radius for a rise of kT: 33.1 nm
  same, divided by Rc: 0.642
radius for a rise of delta/2: 11.6 nm
  same, divided by Rc: 0.225
leading-order pinched rim width for Rc << R << W, Rc/pi: 16.4 nm
R/Rc = 2: leading-order open core radius/R 0.764, open area fraction 0.584
R/Rc = 5: leading-order open core radius/R 0.925, open area fraction 0.855
R/Rc = 0.1: R 5.2 nm, pass depth 9.8 nm, rise 139.0 meV
R/Rc = 0.3: R 15.5 nm, pass depth 17.1 nm, rise 82.0 meV
R/Rc = 0.6: R 30.9 nm, pass depth 19.7 nm, rise 31.0 meV
R/Rc = 0.9: R 46.4 nm, pass depth 12.5 nm, rise 3.5 meV
R/Rc = 0.3: rise with curvature 84.3 meV, Poisson-Boltzmann 84.3 meV
R/Rc = 0.6: rise with curvature 34.2 meV, Poisson-Boltzmann 34.3 meV
first-order bound on curvature shift: 2.96 meV
largest curvature shift found: 3.22 meV
R/Rc where interior maximum vanishes: 1.0069
image-force lowering in the uniform field (not at the pass), left out: 21.6 meV
image-force maximum depth: 2.8 nm
N = 1e+17 cm^-3, V = 0.5 eV: W 81.4 nm, Rc 16.3 nm
N = 1e+16 cm^-3, V = 4.5 eV: W 772.6 nm, Rc 17.2 nm
finished without a failed check
```
